# Fitting Demagnetization Traces with an Overflow-Safe Exponential-Gaussian Convolution: verification in Python

```python
"""
Result under test: a decay exp(-u/tau), u > 0, convolved with a unit-area
Gaussian of standard deviation sigma, is
    E(x) = exp(sigma^2/(2 tau^2) - x/tau) * erfc(z) / 2,
    z = (sigma/tau - x/sigma)/sqrt(2),   x = delay - time zero.
It is evaluated as exp(-x^2/(2 sigma^2))*erfcx(z)/2 for z >= 0 and by the
first form for z < 0, and used to fit ultrafast demagnetization traces.
Symbols: quench = -(M-M0)/M0; tau_m = demagnetization time; tau_e = decay time
of the electron excess heat; plateau and peak_target = late and initial values
of the quench towards which the magnetization relaxes; weight = amplitude
(peak_target-plateau)*tau_e/(tau_e-tau_m). All times are in fs.
Material parameters are rough values in the regime of a thin nickel film.
"""
import numpy as np
import mpmath as mp
from scipy.special import erfc, erfcx, ndtr
from scipy.optimize import least_squares
from scipy.integrate import solve_ivp

FWHM_PER_SIGMA = 2 * np.sqrt(2 * np.log(2))


def gaussian(x, sigma):
    return np.exp(-0.5 * (x / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


def blurred_decay(x, tau, sigma):
    x = np.asarray(x, dtype=float)
    z = (sigma / tau - x / sigma) / np.sqrt(2)
    early = z >= 0
    late = ~early
    out = np.empty_like(x)
    out[early] = 0.5 * np.exp(-0.5 * (x[early] / sigma)**2) * erfcx(z[early])
    out[late] = 0.5 * np.exp(0.5 * (sigma / tau)**2 - x[late] / tau) * erfc(z[late])
    return out


def model(params, times, sigma):
    """Trace and its derivatives; the last column is the derivative in sigma."""
    offset, plateau, weight, t0, log_m, log_e = params
    tm, te = np.exp(log_m), np.exp(log_e)
    x = times - t0
    g = gaussian(x, sigma)
    em, ee = blurred_decay(x, tm, sigma), blurred_decay(x, te, sigma)
    rise, hump = ndtr(x / sigma) - em, ee - em
    trace = offset + plateau * rise + weight * hump
    total = plateau + weight
    slope = total * em / tm - weight * ee / te
    d_log_m = ((x - sigma**2 / tm) * em + sigma**2 * g) / tm
    d_log_e = ((x - sigma**2 / te) * ee + sigma**2 * g) / te
    d_sigma = sigma * (total * (g - em / tm) / tm - weight * (g - ee / te) / te)
    jac = np.column_stack([np.ones_like(x), rise, hump, -slope,
                           -total * d_log_m, weight * d_log_e, d_sigma])
    return trace, jac


def scan_start(times, data, sigma):
    best = (np.inf, None)
    for t0 in np.arange(-100.0, 151.0, 50.0):
        x = times - t0
        step = ndtr(x / sigma)
        for tm in (30.0, 60.0, 120.0, 240.0):
            em = blurred_decay(x, tm, sigma)
            for ratio in (2.0, 4.0, 8.0, 16.0):
                ee = blurred_decay(x, tm * ratio, sigma)
                basis = np.column_stack([np.ones_like(x), step - em, ee - em])
                amp = np.linalg.lstsq(basis, data, rcond=None)[0]
                cost = np.sum((basis @ amp - data)**2)
                if cost < best[0]:
                    best = (cost, np.array([*amp, t0, np.log(tm), np.log(tm * ratio)]))
    return best[1]


def covariance(jac, noise):
    scale = np.linalg.norm(jac, axis=0)
    scaled = jac / scale
    return noise**2 * np.linalg.inv(scaled.T @ scaled) / np.outer(scale, scale)


def fit(times, data, sigma, noise, start=None):
    if start is None:
        start = scan_start(times, data, sigma)
    sol = least_squares(lambda q: (model(q, times, sigma)[0] - data) / noise, start,
                        jac=lambda q: model(q, times, sigma)[1][:, :6] / noise,
                        method="lm", x_scale="jac", ftol=1e-12, xtol=1e-12, gtol=1e-12)
    assert sol.success
    q = sol.x.copy()
    if q[4] > q[5]:
        q[4], q[5] = q[5], q[4]
        q[2] = -(q[1] + q[2])
    return q, covariance(model(q, times, sigma)[1][:, :6], noise), 2 * sol.cost


def relaxing_quench(t, target_terms, tau_m):
    """Quench for a target sum(c*exp(-k t)), starting from zero."""
    return sum(c * (np.exp(-k * t) - np.exp(-t / tau_m)) / (1 - k * tau_m)
               for c, k in target_terms)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def blur_by_quadrature(times, t0, response, instrument, half_range):
    """Direct convolution, with the onset placed at an integration limit."""
    x = times - t0
    upper = np.clip(x, -half_range, half_range)
    half = 0.5 * (upper + half_range)
    v = -half_range + half[:, None] * (NODES + 1)
    age = np.maximum(x[:, None] - v, 0.0)
    return half * np.sum(WEIGHTS * response(age) * instrument(v), axis=1)


# ---------------------------------------------------------------- parameters
pump_fwhm, probe_fwhm = 60.0, 50.0
fwhm = np.hypot(pump_fwhm, probe_fwhm)
sigma = fwhm / FWHM_PER_SIGMA
tau_m, tau_e, plateau, peak_target = 150.0, 700.0, 0.10, 0.35
time_zero, noise = 35.0, 0.003
times = np.concatenate([np.arange(-1000.0, -300.0, 100.0),
                        np.arange(-300.0, 1000.0, 20.0),
                        np.arange(1000.0, 5001.0, 100.0)])


def make_params(tm):
    weight = (peak_target - plateau) * tau_e / (tau_e - tm)
    return np.array([0.0, plateau, weight, time_zero, np.log(tm), np.log(tau_e)])


truth = make_params(tau_m)
half_range = 6 * fwhm
base_terms = [(plateau, 0.0), (peak_target - plateau, 1 / tau_e)]


def instrument(v):
    return gaussian(v, sigma)


def base_response(t):
    return relaxing_quench(t, base_terms, tau_m)


# ------------------------------------- closed form against its defining integral
# The quadrature controls absolute error, so the integrand is scaled to peak at 1.
mp.mp.dps = 30


def defining_integral(x, tau):
    s, ta, xx = mp.mpf(float(sigma)), mp.mpf(tau), mp.mpf(x)

    def exponent(u):
        return -u / ta - (xx - u)**2 / (2 * s**2)

    centre = xx - s**2 / ta
    if centre > 0:
        low, high = max(mp.mpf(0), centre - 12 * s), centre + 12 * s
    else:
        rate = 1 / ta - xx / s**2
        low, high = mp.mpf(0), min(12 * s, 60 / rate if rate > 0 else 12 * s)
    top = exponent(max(mp.mpf(0), centre))
    scaled = mp.quad(lambda u: mp.exp(exponent(u) - top), mp.linspace(low, high, 9))
    return mp.exp(top) * scaled / (s * mp.sqrt(2 * mp.pi))


worst_relative = 0.0
for tau in (0.5, 30.0, 150.0, 700.0, 1e4):
    for x in (-1000.0, -100.0, 0.0, 100.0, 1200.0, 5000.0):
        reference = defining_integral(x, tau)
        value = float(blurred_decay(np.array([x]), tau, sigma)[0])
        if reference > mp.mpf("1e-300"):
            worst_relative = max(worst_relative, float(abs(mp.mpf(value) / reference - 1)))
        else:
            assert 0 <= value < 1e-299
assert worst_relative < 2e-12, worst_relative

# --------------------------------------------- failures of one-branch formulas
trial_tau = 1.0
x_data = times - time_zero
with np.errstate(all="ignore"):
    naive = 0.5 * np.exp(0.5 * (sigma / trial_tau)**2 - x_data / trial_tau) * erfc(
        (sigma / trial_tau - x_data / sigma) / np.sqrt(2))
    only_scaled = 0.5 * np.exp(-0.5 * (x_data / sigma)**2) * erfcx(
        (sigma / tau_m - x_data / sigma) / np.sqrt(2))
    z_limit = np.sqrt(np.log(np.finfo(float).max / 2))
    assert np.isfinite(erfcx(-0.999 * z_limit)) and np.isinf(erfcx(-1.001 * z_limit))
naive_bad = np.count_nonzero(~np.isfinite(naive))
scaled_bad = np.count_nonzero(~np.isfinite(only_scaled))
scaled_limit = sigma**2 / tau_m + np.sqrt(2) * sigma * z_limit
assert naive_bad > 0 and scaled_bad > 0
assert scaled_bad == np.count_nonzero(x_data > scaled_limit)
for tau in (1e-3, trial_tau, tau_m, 1e8):
    values = blurred_decay(x_data, tau, sigma)
    assert np.all(np.isfinite(values)) and np.all((values >= 0) & (values <= 1))

# -------------------------------------------------- physical response and blur
ode = solve_ivp(lambda t, q: (plateau + (peak_target - plateau) * np.exp(-t / tau_e)
                             - q) / tau_m, (0, 3000), [0.0],
                t_eval=[100, 500, 3000], rtol=1e-10, atol=1e-12)
assert np.allclose(ode.y[0], base_response(ode.t), atol=1e-8)
quad_trace = blur_by_quadrature(times, time_zero, base_response, instrument, half_range)
clean, jac = model(truth, times, sigma)
trace_error = np.max(np.abs(clean - quad_trace))
assert trace_error < 1e-10

grid = np.linspace(-7, 7, 601)
bell = np.exp(-grid**2 / 2)
bell /= bell.sum()
pump_time = grid * pump_fwhm / FWHM_PER_SIGMA
probe_time = grid * probe_fwhm / FWHM_PER_SIGMA
for x in (-30.0, 20.0, 200.0):
    age = x + probe_time[None, :] - pump_time[:, None]
    q = np.where(age > 0, base_response(np.maximum(age, 0)), 0)
    assert abs(bell @ q @ bell - model(truth, np.array([x + time_zero]), sigma)[0][0]) < 1e-5

swapped_terms = [(plateau, 0.0),
                 (peak_target * tau_e / tau_m - plateau, 1 / tau_m)]
ages = np.linspace(0, 5000, 101)
assert np.allclose(relaxing_quench(ages, swapped_terms, tau_e), base_response(ages), atol=1e-12)
near_equal = relaxing_quench(ages, [(plateau, 0.0),
                                    (peak_target - plateau, 1 / (tau_m * (1 + 1e-6)))], tau_m)
equal_limit = (plateau * (1 - np.exp(-ages / tau_m))
               + (peak_target - plateau) * ages / tau_m * np.exp(-ages / tau_m))
assert np.allclose(near_equal, equal_limit, atol=1e-6)


# ----------------------------------- Jacobian against differences of quadrature
def quadrature_model(q):
    off, a, w, t0, lm, le, sig = q
    return off + blur_by_quadrature(
        times, t0, lambda u: a * (1 - np.exp(-u / np.exp(lm)))
        + w * (np.exp(-u / np.exp(le)) - np.exp(-u / np.exp(lm))),
        lambda v: gaussian(v, sig), half_range)


full = np.append(truth, sigma)
for k, h in enumerate((1e-4, 1e-4, 1e-4, 1e-2, 1e-4, 1e-4, 1e-2)):
    shift = np.zeros(7)
    shift[k] = h
    numeric = (quadrature_model(full + shift) - quadrature_model(full - shift)) / (2 * h)
    assert np.max(np.abs(numeric - jac[:, k])) < 1e-6 * np.max(np.abs(jac[:, k]))

# ------------------------------------------------------- moments of the onset
dense = np.arange(-500.0, 7000.0, 0.5)
density = blurred_decay(dense, tau_m, sigma) / tau_m
mean = np.sum(dense * density) * 0.5
variance = np.sum((dense - mean)**2 * density) * 0.5
third = np.sum((dense - mean)**3 * density) * 0.5
assert np.allclose([mean, variance, third],
                   [tau_m, sigma**2 + tau_m**2, 2 * tau_m**3], rtol=1e-6)

# ------------------------------------------------------------- fits and errors
recovered, _, _ = fit(times, quad_trace, sigma, noise)
assert np.allclose(recovered, truth, atol=1e-4)
rng = np.random.default_rng(7)
data = clean + noise * rng.standard_normal(times.size)
start = scan_start(times, data, sigma)
best, cov, chi2 = fit(times, data, sigma, noise, start)
sd = np.sqrt(np.diag(cov))
reduced_chi2 = chi2 / (times.size - 6)
assert np.all(np.abs(best - truth) < 4.5 * sd) and 0.5 < reduced_chi2 < 1.6
ratio = np.exp(best[4] - best[5])
best_target = best[1] + best[2] * (1 - ratio)
gradient = np.array([0, 1, 1 - ratio, 0, -best[2] * ratio, best[2] * ratio])
target_sd = np.sqrt(gradient @ cov @ gradient)

samples = np.array([fit(times, clean + noise * rng.standard_normal(times.size),
                        sigma, noise, best)[0] for _ in range(400)])
expected_sd = np.sqrt(np.diag(covariance(jac[:, :6], noise)))
scatter = samples.std(axis=0, ddof=1)
assert np.all(np.abs(scatter / expected_sd - 1) < 0.2)
sample_target = samples[:, 1] + samples[:, 2] * (1 - np.exp(samples[:, 4] - samples[:, 5]))
assert abs(sample_target.std(ddof=1) / target_sd - 1) < 0.3

precision = {}
for tm in (150.0, 20.0):
    j = model(make_params(tm), times, sigma)[1]
    precision[tm] = [tm * np.sqrt(covariance(j[:, cols], noise)[pos, pos])
                     for cols, pos in (([0, 1, 2, 4, 5], 3),
                                       ([0, 1, 2, 3, 4, 5], 4), (list(range(7)), 4))]
    assert precision[tm][0] < precision[tm][1] < precision[tm][2]

# --------------------------------------------------- sizes of neglected effects
film_nm, heat_capacity, conductance = 15.0, 4e6, 2e8   # nm, J/(m3 K), W/(m2 K)
escape = heat_capacity * film_nm * 1e-9 / conductance * 1e15
thermalization, curvature, artifact = 50.0, 0.5, 0.01
absorption_nm, time_sensitivity = 13.0, 0.3
excess = peak_target - plateau
curved_terms = [(plateau * (1 - curvature * peak_target) + curvature * plateau**2, 0.0),
                (excess * (1 - curvature * peak_target)
                 + 2 * curvature * plateau * excess, 1 / tau_e),
                (curvature * excess**2, 2 / tau_e)]
depths = (np.arange(15) + 0.5) * film_nm / 15
local = np.exp(-depths / absorption_nm)
local /= local.mean()


def depth_response(t):
    return sum(f * relaxing_quench(t, base_terms, tau_m * (1 + time_sensitivity * (f - 1)))
               for f in local) / local.size


def sech_instrument(v):
    b = 2 * np.arccosh(np.sqrt(2)) / fwhm
    return 0.5 * b / np.cosh(b * v)**2


def blurred(response, shape=instrument):
    return blur_by_quadrature(times, time_zero, response, shape, half_range)


effects = {
    "heat escape": blurred(lambda t: relaxing_quench(
        t, [(plateau, 1 / escape), (excess, 1 / tau_e)], tau_m)),
    "electron thermalization": blurred(lambda t: relaxing_quench(
        t, base_terms + [(-peak_target, 1 / thermalization)], tau_m)),
    "curved M versus heat": blurred(lambda t: relaxing_quench(t, curved_terms, tau_m)),
    "uneven depth": blurred(depth_response),
    "coherent artifact": clean + artifact * np.exp(-0.5 * (x_data / sigma)**2),
    "sech2 response": blurred(base_response, sech_instrument)}
shifts = {}
for name, trace in effects.items():
    q = fit(times, trace, sigma, noise)[0]
    shifts[name] = (q[3] - time_zero, np.exp(q[4]) - tau_m, np.exp(q[5]) - tau_e)

wrong_width = {}
for tm in (150.0, 50.0):
    trace = model(make_params(tm), times, sigma)[0]
    wrong_width[tm] = [np.exp(fit(times, trace, factor * sigma, noise)[0][4])
                       for factor in (0.5, 1.1)]
assert wrong_width[50.0][0] > 50.0 > wrong_width[50.0][1]

# -------------------------------------------------------------------- printout
print(f"pump, probe FWHM: {pump_fwhm:.0f}, {probe_fwhm:.0f} fs")
print(f"instrument FWHM, sigma: {fwhm:.2f}, {sigma:.3f} fs")
print(f"true tau_m, tau_e, t0: {tau_m:.0f}, {tau_e:.0f}, {time_zero:.0f} fs")
print(f"true plateau, peak target, weight: {plateau:.2f}, {peak_target:.2f}, {truth[2]:.5f}")
print(f"noise per point: {noise:.3f} of M0; delays: {times.size}, "
      f"{times[0]:.0f} to {times[-1]:.0f} fs")
fine = np.linspace(0, 1500, 15001)
fine_trace = model(truth, fine, sigma)[0]
print(f"largest quench: {fine_trace.max():.4f} at delay {fine[fine_trace.argmax()]:.1f} fs")
for x in (-50.0, 200.0):
    z = (sigma / tau_m - x / sigma) / np.sqrt(2)
    if z >= 0:
        label, factor, special = "erfcx", np.exp(-0.5 * (x / sigma)**2), erfcx(z)
    else:
        label, factor, special = "erfc", np.exp(0.5 * (sigma / tau_m)**2 - x / tau_m), erfc(z)
    print(f"x={x:.0f} fs, tau={tau_m:.0f} fs: z={z:.5f}, exp factor={factor:.6f}, "
          f"{label}={special:.6f}, E={blurred_decay(np.array([x]), tau_m, sigma)[0]:.6f}")
print(f"worst relative error of E against quadrature: {worst_relative:.1e}")
print(f"largest trace error against quadrature: {trace_error:.1e} of M0")
print(f"plain erfc form, trial tau {trial_tau:.0f} fs: {naive_bad} non-finite delays")
print(f"erfcx-only form, tau {tau_m:.0f} fs: {scaled_bad} non-finite delays")
print(f"erfcx-only form overflows beyond x = {scaled_limit:.1f} fs")
print(f"scan start t0, tau_m, tau_e: {start[3]:.0f}, {np.exp(start[4]):.0f}, "
      f"{np.exp(start[5]):.0f} fs")
print(f"fit t0: {best[3]:.2f} +- {sd[3]:.2f} fs")
print(f"fit tau_m: {np.exp(best[4]):.2f} +- {np.exp(best[4]) * sd[4]:.2f} fs")
print(f"fit tau_e: {np.exp(best[5]):.1f} +- {np.exp(best[5]) * sd[5]:.1f} fs")
print(f"fit offset: {best[0]:.5f} +- {sd[0]:.5f}")
print(f"fit plateau: {best[1]:.5f} +- {sd[1]:.5f}")
print(f"fit weight: {best[2]:.4f} +- {sd[2]:.4f}")
print(f"fit peak target: {best_target:.4f} +- {target_sd:.4f}")
print(f"reduced chi-square: {reduced_chi2:.3f}")
print(f"peak target with labels swapped (true values): {peak_target * tau_e / tau_m:.3f}")
print(f"400 refits, scatter t0, tau_m, tau_e: {scatter[3]:.2f}, "
      f"{np.exp(samples[:, 4]).std(ddof=1):.2f}, {np.exp(samples[:, 5]).std(ddof=1):.1f} fs")
print(f"predicted scatter t0, tau_m, tau_e: {expected_sd[3]:.2f}, "
      f"{tau_m * expected_sd[4]:.2f}, {tau_e * expected_sd[5]:.1f} fs")
for tm, values in precision.items():
    print(f"tau_m={tm:.0f} fs, its error with t0 fixed / t0 free / t0 and sigma free: "
          f"{values[0]:.2f} / {values[1]:.2f} / {values[2]:.2f} fs")
for tm, values in wrong_width.items():
    print(f"true tau_m={tm:.0f} fs, fitted with sigma x0.5 / x1.1: "
          f"{values[0]:.2f} / {values[1]:.2f} fs")
print(f"rough film thickness, absorption depth: {film_nm:.0f}, {absorption_nm:.0f} nm")
print(f"rough heat capacity: {heat_capacity:.0e} J/(m3 K), "
      f"conductance: {conductance:.0e} W/(m2 K)")
print(f"heat escape time: {escape / 1000:.0f} ps; thermalization: {thermalization:.0f} fs")
print(f"curvature: {curvature:.1f}; artifact: {artifact:.2f} of M0; "
      f"tau_m depth sensitivity: {time_sensitivity:.1f}")
print(f"local/mean excitation, top and bottom layer: {local[0]:.3f}, {local[-1]:.3f}")
for name, values in shifts.items():
    print(f"{name}: shift of t0, tau_m, tau_e = {values[0]:+.2f}, "
          f"{values[1]:+.2f}, {values[2]:+.2f} fs")
print("verified")
```

Running it gives:

```
pump, probe FWHM: 60, 50 fs
instrument FWHM, sigma: 78.10, 33.167 fs
true tau_m, tau_e, t0: 150, 700, 35 fs
true plateau, peak target, weight: 0.10, 0.35, 0.31818
noise per point: 0.003 of M0; delays: 113, -1000 to 5000 fs
largest quench: 0.2516 at delay 385.7 fs
x=-50 fs, tau=150 fs: z=1.22233, exp factor=0.321002, erfcx=0.373684, E=0.059977
x=200 fs, tau=150 fs: z=-4.10756, exp factor=0.270120, erfc=2.000000, E=0.270120
worst relative error of E against quadrature: 9.3e-14
largest trace error against quadrature: 1.5e-15 of M0
plain erfc form, trial tau 1 fs: 16 non-finite delays
erfcx-only form, tau 150 fs: 38 non-finite delays
erfcx-only form overflows beyond x = 1256.4 fs
scan start t0, tau_m, tau_e: 50, 120, 960 fs
fit t0: 35.81 +- 1.53 fs
fit tau_m: 151.23 +- 4.25 fs
fit tau_e: 695.7 +- 18.6 fs
fit offset: -0.00111 +- 0.00063
fit plateau: 0.10097 +- 0.00095
fit weight: 0.3213 +- 0.0099
fit peak target: 0.3525 +- 0.0045
reduced chi-square: 0.759
peak target with labels swapped (true values): 1.633
400 refits, scatter t0, tau_m, tau_e: 1.59, 4.24, 19.0 fs
predicted scatter t0, tau_m, tau_e: 1.53, 4.21, 18.7 fs
tau_m=150 fs, its error with t0 fixed / t0 free / t0 and sigma free: 2.97 / 4.21 / 4.97 fs
tau_m=20 fs, its error with t0 fixed / t0 free / t0 and sigma free: 0.58 / 1.72 / 3.94 fs
true tau_m=150 fs, fitted with sigma x0.5 / x1.1: 162.25 / 147.06 fs
true tau_m=50 fs, fitted with sigma x0.5 / x1.1: 64.75 / 46.11 fs
rough film thickness, absorption depth: 15, 13 nm
rough heat capacity: 4e+06 J/(m3 K), conductance: 2e+08 W/(m2 K)
heat escape time: 300 ps; thermalization: 50 fs
curvature: 0.5; artifact: 0.01 of M0; tau_m depth sensitivity: 0.3
local/mean excitation, top and bottom layer: 1.622, 0.553
heat escape: shift of t0, tau_m, tau_e = +0.12, -0.89, +9.45 fs
electron thermalization: shift of t0, tau_m, tau_e = +35.80, +32.71, -56.19 fs
curved M versus heat: shift of t0, tau_m, tau_e = +0.39, -4.47, -27.95 fs
uneven depth: shift of t0, tau_m, tau_e = -0.22, +3.65, +4.06 fs
coherent artifact: shift of t0, tau_m, tau_e = -6.21, +10.14, -21.27 fs
sech2 response: shift of t0, tau_m, tau_e = -1.90, +5.75, -11.53 fs
verified
```
